The subgap tail of a Lorentzian-broadened square-root absorption edge, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. The ideal edge and the finite band

**Q.** I compute an absorption spectrum from a band structure, and the curve does not vanish below the gap. The bands have no transitions there. Is my k-mesh at fault?

**A.** Not necessarily. If your program uses a broadened sum over k-points, the spectrum starts as a set of sharp lines, one for each transition at each k-point, and each line is replaced by a peak of finite width. If the peak is a Lorentzian, its wings reach below the gap even when the mesh is perfect. The size of this contribution can be found in closed form for a simple edge.

**Q.** Which edge, and which definition of the width?

**A.** Take an allowed direct transition between isotropic parabolic bands in three dimensions, without electron–hole attraction. The transition energy is E = Eg + ħ²k²/(2μ), where μ is the reduced mass. Write x = E − Eg. A sphere of radius k holds k³/(6π²) states per unit volume for one spin, and k = √(2μx)/ħ. Differentiating with respect to x gives the number of transitions per unit energy:

d/dx [(2μx/ħ²)^(3/2)/(6π²)] = (2μ/ħ²)^(3/2) √x/(4π²).

With a constant transition strength the spectrum is therefore

g(x) = A√x for x > 0, and g = 0 for x < 0.

The amplitude A collects all constant factors. The broadening function has unit area:

L(y) = (η/π)/(y² + η²).

Here η is the half-width at half-maximum, since L(η) = L(0)/2. If an input file asks for the full width, η is half of that number. I take η to be the same at every energy.

**Q.** Then write the quantity I am reading below the gap.

**A.** At the energy Eg − D, with D > 0, a transition at Eg + x lies a distance x + D away. Since L is even,

S(D) = A ∫₀^∞ √x L(x + D) dx.

At large x the integrand falls as x^(−3/2), so the integral converges. To evaluate it, set c = D − iη. Then

1/(x + c) = 1/(x + D − iη) = (x + D + iη)/[(x + D)² + η²],

and the imaginary part, divided by π, is L(x + D). Hence

S = (A/π) ∫₀^∞ Im[√x/(x + c)] dx.

**Q.** You cannot move Im outside. The integral of √x/(x + c) diverges.

**A.** Its real part does. I first subtract √x/x, which is real and so leaves the imaginary part of the integrand unchanged at each x:

√x [1/(x + c) − 1/x] = √x (−c)/[x(x + c)] = −c/[√x (x + c)].

This decreases as x^(−3/2) at large x, and its x^(−1/2) singularity at the origin is integrable. Now Im may be taken outside:

S = (A/π) Im{ −c ∫₀^∞ dx/[√x (x + c)] }.

Put x = u², so that dx/√x = 2du. For real positive c,

∫₀^∞ dx/[√x (x + c)] = 2 ∫₀^∞ du/(u² + c) = π/√c.

Both sides are analytic functions of c away from zero and the negative real axis. They agree on the positive axis, so they agree throughout that region, with the root whose real part is positive. Our c lies there because η > 0. Therefore

S = (A/π) Im(−π√c) = −A Im √(D − iη).

**Q.** I want a real expression, with the sign settled.

**A.** Write √(D − iη) = p − iq with p > 0. Squaring and comparing parts gives

p² − q² = D,  2pq = η.

The second relation makes q positive, so S = Aq is positive, as an average of positive absorption must be. The squared modulus of the root is

p² + q² = M,  M = √(D² + η²).

Subtracting and adding the relations for p² and q² gives q² = (M − D)/2 and p² = (M + D)/2. With q = η/(2p), the two equivalent forms are

S = A √[(M − D)/2] = Aη/√[2(M + D)].

The second form avoids subtracting nearly equal numbers when D is large.

**Q.** Does the formula return the original edge when I remove the broadening?

**A.** Nothing in the integration required D > 0. Above the edge put D = −x₀ with x₀ > 0. As η → 0, M → x₀ and the first form gives S → A√x₀. At the edge itself M = η, and S = A√(η/2). Below the edge, S tends to zero linearly with η. Thus broadening affects the onset at order √η, but a fixed point below it at order η.

**Q.** What remains when I am many half-widths below the edge?

**A.** Then M is close to D, the denominator of the second form is close to 2√D, and

S ≈ Aη/(2√D), for D ≫ η.

The error can be bounded. Since M > D, the exact value is smaller than this law. Let u = η/D. From √(1 + u²) < 1 + u²/2 we have

2(M + D) < 2D(2 + u²/2) = 4D(1 + u²/4).

Hence

S > [Aη/(2√D)] (1 + u²/4)^(−1/2) > [Aη/(2√D)] (1 − u²/8).

The last step uses the fact that (1 + y)^(−1/2) lies above its tangent 1 − y/2 for y > 0. Expanding M = D(1 + u²/2 + …) shows that u²/8 is also the leading relative deficit.

**Q.** How large must D be in practice?

**A.** Direct numerical integration with η = 0.01 eV gives these ratios of the convolution to the law:

D = 0.01 eV: 0.910
D = 0.02 eV: 0.972
D = 0.05 eV: 0.995
D = 0.10 eV: 0.9988

At D = 0.10 eV the relative deficit is 1.245 × 10⁻³, against the leading estimate η²/(8D²) = 1.250 × 10⁻³. For the ideal edge, then, the law is already within about 3% at two half-widths.

**Q.** An inverse square root is a very slow decay. The Lorentzian itself decays as the inverse square. Where did the other powers of D go?

**A.** Into the number of transitions that contribute. For D ≫ η the weight of each transition is nearly η/[π(x + D)²]. States up to an energy of order D above the edge are all suppressed by about the same factor, η/D². Their integrated strength is of order A D^(3/2). The product is of order Aη/√D.

The distribution over x follows from an elementary integral. Differentiation shows that

d/dx [−√x/(x + D)] = √x/(x + D)² − 1/[2√x (x + D)].

The last term integrates, with x = u², to arctan(√(x/D))/√D. Therefore

∫ √x/(x + D)² dx = −√x/(x + D) + (1/√D) arctan √(x/D).

From zero to infinity this is π/(2√D), which reproduces the law. From W to infinity it is √W/(W + D) + (1/√D) arctan √(D/W). The share of the tail supplied by states with x > W is the quotient:

f(W) = (2/π) {√(WD)/(W + D) + arctan √(D/W)}.

**Q.** So the tail is not made by the states just above the gap?

**A.** Mostly not. For W = D the share is (2/π)(1/2 + π/4) = 0.818, so about 82% comes from states more than D above the edge. Half comes from x > 5.13D. For W ≫ D both terms in the braces approach √(D/W), and the remaining share is (4/π)√(D/W). It decreases slowly.

**Q.** That is a serious objection to your law. No real band follows a square root to energies far above the point where I read the tail.

**A.** The law then needs a further condition. Suppose η ≪ D, and let the actual spectrum be

g(x) = A√x + r(x),

where r is of order x^(3/2) near the edge and g stays bounded at high energy. Replacing L(x + D) by η/[π(x + D)²] changes each positive contribution by a relative amount below η²/D². To leading order in η,

S/η = A/(2√D) + (1/π) ∫₀^∞ r(x)/(x + D)² dx.

As D → 0 the second term tends to a constant,

B = (1/π) ∫₀^∞ r(x)/x² dx.

This integral converges at the origin, where the integrand is of order x^(−1/2), and at infinity, where r behaves as −A√x plus a bounded function.

**Q.** How fast is the constant approached?

**A.** The difference between the two integrands contains

1/x² − 1/(x + D)² = D(2x + D)/[x²(x + D)²].

Under the stated conditions |r| ≤ Kx^(3/2) for all x, with some constant K. Setting x = Dy, the difference between the integrals is at most

(K√D/π) ∫₀^∞ (2y + 1)/[√y (1 + y)²] dy.

The integral is finite, so

S = η[A/(2√D) + B + O(√D)].

The inverse square root is the singular part of the tail. It dominates when η ≪ D and D is small enough that A/(2√D) is much larger than |B| and the remaining terms. A square-root form over a range much wider than D is not enough by itself, because strong absorption higher up can make B large. B may have either sign: missing states make it negative, and strong absorption at higher energy makes it positive.

**Q.** Show me that the singular part survives in a band of finite width, calculated from k-points.

**A.** Take a simple cubic cosine band, with energies in units of the hopping energy and lengths in lattice spacings:

E(k) = 2(3 − cos kx − cos ky − cos kz).

Near the bottom E ≈ k². The fraction of the zone inside the energy surface is (4π/3)x^(3/2)/(2π)³, and its derivative is √x/(4π²), so A = 1/(4π²). I average L(E + D) over a mesh of 140 points in each direction, shifted by half a step so that it avoids k = 0, with η = 10⁻⁴. The difference between the tails at D = 0.01 and D = 0.04 removes B. Divided by the corresponding difference of the law, it is 1.0076.

**Q.** Why not one? Is 0.76% the mesh error?

**A.** Most of it is the next term of the expansion. Along a direction n, with F = nx⁴ + ny⁴ + nz⁴, the band is E = k² − Fk⁴/12 + …. Inverting gives k² = E + FE²/12, and k³ = E^(3/2)(1 + FE/8) to this order. The average of F over directions is 3/5, because each nᵢ⁴ averages to 1/5. The enclosed volume is thus proportional to E^(3/2) + (3/40)E^(5/2), whose derivative is (3/2)√E(1 + E/8). Hence r = Ax^(3/2)/8 near the edge.

The integral in y above equals 3π/2: with y = v² it becomes 2∫₀^∞ [2/(1 + v²) − 1/(1 + v²)²] dv = 2(π − π/4). The √D term in S/η is therefore −(A/8)(√D/π)(3π/2) = −(3A/16)√D. Between the two distances it adds (3A/16)(0.2 − 0.1) = 0.01875A to a leading difference of A(5 − 2.5) = 2.5A. That is 0.75%. The small remainder, about 0.01%, comes almost entirely from higher terms in D and η. The relative mesh error of the tail at D = 0.01 is only about 5 × 10⁻⁶.

**Q.** Must the k-spacing resolve η?

**A.** Not for this part of the spectrum. Below the edge E + D never falls below D, so the summand has no peak of width η. Near the band bottom it varies as (k² + D)⁻², over a range √D in k, so the spacing must be smaller than √D instead. At D = 0.001, where √D = 0.032, the 140-point mesh has a spacing of 0.045. Shifted by half a step it gives a tail about 5% too low, and centred on k = 0 it gives one about 10% too high. In this test, going from 100 to 140 points per direction changed the tail at D = 0.01 by less than one part in a thousand, although η was only 10⁻⁴. Above the edge the summand does have peaks of width η in energy, so the same mesh need not suffice there.

**Q.** Would a Gaussian of the same half-width leave such a tail?

**A.** No. Its normalized form is √(ln 2/π) η⁻¹ exp[−(ln 2) y²/η²]. With y = x + D the exponent contains D² + 2Dx + x². Dropping x² gives an upper bound, and ∫₀^∞ √x e^(−bx) dx = √π/(2b^(3/2)) with b = 2D ln 2/η² yields

S(Gaussian) < Aη²/[4√2 (ln 2) D^(3/2)] · 2^(−D²/η²).

For A = 1 eV^(−1/2), η = 0.01 eV and D = 0.1 eV, numerical integration gives 6.3 × 10⁻³⁴, against 0.0158 for the Lorentzian. The power-law tail belongs to the Lorentzian wings and not to finite width as such.

## Part 2. Gallium arsenide: what the tail means and what changes it

The symbols carried over are these: x is the energy above the gap Eg, D the distance below it, A the amplitude of the edge A√x, and η the Lorentzian half-width. For D ≫ η the ideal edge leaves the tail Aη/(2√D). A finite spectrum adds ηB and smaller terms, and most of the tail comes from states more than D above the edge.

**Q.** Put this into units I can compare with a material.

**A.** Consider the imaginary part ε₂ of the dielectric function of GaAs near room temperature. I use a gap of 1.42 eV and a round amplitude A = 1 eV^(−1/2). The numerical broadening is η = 0.01 eV, and I read the spectrum at D = 0.1 eV, or a photon energy of 1.32 eV. Since √0.1 = 0.3162,

ε₂ = 1 × 0.01/(2 × 0.3162) = 0.0158.

The unbroadened ideal edge has ε₂ = 0.316 at the same distance above the gap. The ratio is η/(2D) = 0.05.

**Q.** Five percent of the edge looks harmless. What is the absorption coefficient?

**A.** Let the complex refractive index be n + iκ. The field decays as exp(−κωz/c), so the intensity decays with α = 2κω/c. The imaginary part of (n + iκ)² is ε₂ = 2nκ. With photon energy E = ħω,

α = Eε₂/(nħc).

For n = 3.6, held fixed, this gives

α = 1.32 eV × 0.0158/(3.6 ħc) = 294 cm⁻¹.

Intensity would fall by a factor e in about 34 μm. That matters for a waveguide, whatever the tail looks like on a plot scaled to the main absorption.

Constant Lorentzian broadening of an ideal edge leaves a tail Aη/(2√D), which in the GaAs example amounts to 294 cm⁻¹ at 0.1 eV below the gap. It remains to compare this value with a physical absorption edge, and to see how the optical factor, excitons, band curvature and higher peaks change the tail.
